# Why exchange coupling oscillates through metals but decays exponentially through insulators: verification in Python

```python
# Result under test: the exchange coupling J across a spacer of large thickness D is
#   J ~ -(c q_F^2 / (4 pi^2 D^2)) Im[(r_up - r_dn)^2 exp(2 i q_F D)],
# with q_F real in a metal and q_F = i*kappa in an insulator. In a metal this is
# the first harmonic only; the others also fall as 1/D^2 but are negligible
# when the reflections are weak, as they are here.
# J = E(antiparallel) - E(parallel) per area; c = hbar^2/(2m);
# r_up, r_dn = reflection amplitudes for majority and minority spin;
# q_F = spacer wavevector at the Fermi energy, normal incidence.
# Energies are in eV from the Fermi level, lengths in nm.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigvalsh_tridiagonal
from scipy.special import ndtr, zeta

c = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
to_mj = const.e * 1e21                 # eV/nm^2 to mJ/m^2
depth_up, depth_dn = 6.0, 3.0          # Fermi level minus band bottom
metal, insulator, high_barrier = 4.0, -1.0, -8.0  # E_F minus spacer bottom

# Composite Gauss-Legendre rule for the dimensionless variable 2*u*D
gx, gw = np.polynomial.legendre.leggauss(20)
edges = np.linspace(0.0, 60.0, 41)
half = np.diff(edges) / 2
X = ((edges[:-1] + half)[:, None] + half[:, None] * gx).ravel()
W = (half[:, None] * gw).ravel()


def outgoing_root(z):
    root = np.sqrt(z + 0j)
    return np.where(root.imag < 0, -root, root)


def minus_log_one_minus(x):
    small = np.abs(x) < 1e-3
    xs = np.where(small, x, 0)
    series = xs * (1 + xs * (1/2 + xs * (1/3 + xs * (1/4 + xs / 5))))
    return np.where(small, series, -np.log(1 - np.where(small, 0, x)))


def contour_integral(q_f, D, d_up=depth_up, d_dn=depth_dn, full=True):
    u, du = X / (2 * D), W / (2 * D)
    q = q_f + 1j * u
    shift = 2j * q_f * u - u * u
    a_up = outgoing_root(d_up / c + shift)
    a_dn = outgoing_root(d_dn / c + shift)
    r_up, r_dn = (q - a_up) / (q + a_up), (q - a_dn) / (q + a_dn)
    trip = np.exp(2j * q * D)
    first = (r_up - r_dn)**2 * trip
    if full:
        log_part = minus_log_one_minus(first / (1 - r_up * r_dn * trip)**2)
    else:
        log_part = first
    return np.sum(du * u * q * (2 * q_f + 1j * u) * log_part)


def spacer_wavevector(s):
    return np.sqrt(complex(s / c))


def coupling(s, D, mu=0.0):
    val = contour_integral(spacer_wavevector(s + mu), D,
                           depth_up + mu, depth_dn + mu)
    return -c / (2 * np.pi**2) * val.imag


k_up, k_dn = np.sqrt(depth_up / c), np.sqrt(depth_dn / c)


def delta_squared(q):
    return ((q - k_up) / (q + k_up) - (q - k_dn) / (q + k_dn))**2


def asymptotic_complex(s, D):
    q = spacer_wavevector(s)
    return q**2 * delta_squared(q) * np.exp(2j * q * D) / (2 * D**2)


def asymptotic(s, D):
    return -c / (2 * np.pi**2) * asymptotic_complex(s, D).imag


# Definition: energies of explicit levels in a finite box. Each level carries
# a two-dimensional band. Both sides use the same Gaussian spread of E_F,
# which removes echoes from the outer walls of the box.
h, layer, width = 0.01, 20.0, 0.15


def box_energy(left_depth, right_depth, s, D):
    n_f, n_s = round(layer / h), round(D / h)
    potential = np.r_[np.full(n_f, -left_depth), np.full(n_s, -s),
                      np.full(n_f, -right_depth)]
    hop = c / h**2
    levels = eigvalsh_tridiagonal(
        potential + 2 * hop, np.full(len(potential) - 1, -hop),
        select='v', select_range=(-7.0, 7 * width), lapack_driver='stebz')
    x = -levels
    gauss = np.exp(-0.5 * (x / width)**2) / np.sqrt(2 * np.pi)
    smooth = (x*x + width**2) * ndtr(x / width) + x * width * gauss
    return -np.sum(smooth) / (8 * np.pi * c)


hx, hw = np.polynomial.hermite_e.hermegauss(13)
hw = hw / np.sqrt(2 * np.pi)
box_rows = []
for name, s, thicknesses in (("metal", metal, (0.8, 1.0, 1.15)),
                             ("insulator", insulator, (0.8, 1.0))):
    for D in thicknesses:
        parallel = (box_energy(depth_up, depth_up, s, D)
                    + box_energy(depth_dn, depth_dn, s, D))
        direct = 2 * box_energy(depth_up, depth_dn, s, D) - parallel
        formula = sum(w * coupling(s, D, width * x) for x, w in zip(hx, hw))
        scale = abs(formula)
        if s > 0:   # near a zero of an oscillation compare with its envelope
            scale = c / (2 * np.pi**2) * abs(asymptotic_complex(s, D))
        assert abs(direct - formula) < 0.03 * scale, (name, D, direct, formula)
        box_rows.append((name, D, direct * to_mj, formula * to_mj))

# Continuation: a closed loop joins the real and imaginary wavevector axes
loop_sum, loop_size = 0j, 0.0
nodes, weights = np.polynomial.legendre.leggauss(40)
t, wt = (nodes + 1) / 2, weights / 2
arc = np.exp(0.5j * np.pi * t)
paths = ((4 + 6 * t + 0j, 6 + 0 * arc),
         (10 * arc, 5j * np.pi * arc),
         (1j * (10 - 6 * t), -6j + 0 * arc),
         (4 * np.exp(0.5j * np.pi * (1 - t)),
          -2j * np.pi * np.exp(0.5j * np.pi * (1 - t))))
for points, slopes in paths:
    values = np.array([contour_integral(q, 0.5, full=False) for q in points])
    loop_sum += np.sum(wt * values * slopes)
    loop_size += np.sum(wt * np.abs(values * slopes))
loop_ratio = abs(loop_sum) / loop_size
assert loop_ratio < 1e-4, loop_ratio

# Large-thickness laws; extrapolation removes the known 1/D correction
metal_ratio = [contour_integral(spacer_wavevector(metal), D)
               / asymptotic_complex(metal, D) for D in (20.0, 40.0)]
metal_limit = 2 * metal_ratio[1] - metal_ratio[0]
assert abs(metal_limit - 1) < 3e-3, metal_limit
ins_ratio = [coupling(insulator, D) / asymptotic(insulator, D)
             for D in (20.0, 40.0)]
ins_limit = 2 * ins_ratio[1] - ins_ratio[0]
assert abs(ins_limit - 1) < 5e-3, ins_limit
high_ratio = [coupling(high_barrier, D) / asymptotic(high_barrier, D)
              for D in (10.0, 20.0)]
high_limit = 2 * high_ratio[1] - high_ratio[0]
assert abs(high_limit - 1) < 1e-2, high_limit
assert all(coupling(high_barrier, D) < 0 for D in (1.0, 2.0, 4.0))


def closed_imaginary_part(kappa):
    top = 8 * kappa**3 * (k_up - k_dn)**2 * (k_up + k_dn)
    top *= k_up * k_dn - kappa**2
    return top / ((k_up**2 + kappa**2)**2 * (k_dn**2 + kappa**2)**2)


for s in (insulator, high_barrier):
    q = spacer_wavevector(s)
    assert np.isclose(closed_imaginary_part(q.imag), delta_squared(q).imag,
                      rtol=1e-10)


def sign_changes(s, start, stop):
    D = np.arange(start, stop + 0.005, 0.01)
    J = np.array([coupling(s, d) for d in D])
    i = np.where(J[:-1] * J[1:] < 0)[0]
    return D[i] - J[i] * (D[i + 1] - D[i]) / (J[i + 1] - J[i])


k_f = spacer_wavevector(metal).real
kappa = spacer_wavevector(insulator).imag
metal_zeros = sign_changes(metal, 1.0, 6.0)
ins_zeros = sign_changes(insulator, 1.0, 6.0)
thin_zeros = sign_changes(insulator, 0.3, 1.0)
period = 2 * np.mean(np.diff(metal_zeros))
assert abs(period / (np.pi / k_f) - 1) < 0.01
assert len(metal_zeros) > 20 and len(ins_zeros) == 0
rate = np.log(coupling(insulator, 10.0) * 10.0**2
              / (coupling(insulator, 11.0) * 11.0**2))
assert abs(rate / (2 * kappa) - 1) < 0.005

# Threshold: the spacer band edge lies exactly at the Fermi energy
g = (1 / k_up - 1 / k_dn)**2 * (1 / k_up + 1 / k_dn)
threshold_coefficient = 45 * c * zeta(5) * g / (2 * np.pi**2)
threshold_ratio = coupling(0.0, 40.0) * 40.0**7 / threshold_coefficient
threshold_power = -np.log2(coupling(0.0, 40.0) / coupling(0.0, 20.0))
assert abs(threshold_ratio - 1) < 0.01, threshold_ratio
assert abs(threshold_power - 7) < 0.03, threshold_power

print(f"c = hbar^2/2m: {c:.6f} eV nm^2")
print(f"band depths, majority and minority: {depth_up:.1f}, {depth_dn:.1f} eV")
print(f"metal spacer: band bottom {metal:.1f} eV below Fermi level")
print(f"insulating spacer: band bottom {-insulator:.1f} eV above Fermi level")
print(f"k_up, k_dn: {k_up:.3f}, {k_dn:.3f} nm^-1")
print(f"metal k_F: {k_f:.3f} nm^-1; insulator kappa: {kappa:.3f} nm^-1")
for label, s in (("metal", metal), ("insulator", insulator)):
    q = spacer_wavevector(s)
    ru, rd = (q - k_up) / (q + k_up), (q - k_dn) / (q + k_dn)
    print(f"{label}: r_up = {ru:.4f}, r_dn = {rd:.4f}")
    print(f"{label}: (r_up-r_dn)^2 = {delta_squared(q):.5f}")
envelope = c * k_f**2 * abs(delta_squared(k_f)) / (4 * np.pi**2) * to_mj
print(f"metal asymptotic envelope at D = 1 nm: {envelope:.4f} mJ/m^2")
print("box test, E_F spread (standard deviation):", width, "eV")
for name, D, direct, formula in box_rows:
    print(f"{name} D={D:.2f} nm: levels {direct:.4e}, "
          f"contour {formula:.4e} mJ/m^2")
print(f"closed-loop integral / sum of magnitudes: {loop_ratio:.1e}")
for label, s in (("metal", metal), ("insulator", insulator)):
    for D in (1.0, 2.0, 3.0, 4.0):
        print(f"{label} D={D:.0f} nm: J = {coupling(s, D)*to_mj:.4e}, "
              f"asymptotic {asymptotic(s, D)*to_mj:.4e} mJ/m^2")
print(f"metal full/asymptotic, extrapolated: {metal_limit:.5f}")
print(f"insulator full/asymptotic at 20, 40 nm: "
      f"{ins_ratio[0]:.4f}, {ins_ratio[1]:.4f}")
print(f"insulator full/asymptotic, extrapolated: {ins_limit:.5f}")
print(f"sign changes from 1 to 6 nm: metal {len(metal_zeros)}, "
      f"insulator {len(ins_zeros)}")
print("insulator sign changes from 0.3 to 1 nm, at D/nm:",
      [round(float(z), 3) for z in thin_zeros])
print(f"metal period: measured {period:.4f}, pi/k_F {np.pi/k_f:.4f} nm")
print(f"insulator decay rate of J D^2, 10 to 11 nm: {rate:.3f} nm^-1")
print(f"2 kappa: {2*kappa:.3f} nm^-1")
print(f"barrier height where leading sign reverses: "
      f"{np.sqrt(depth_up*depth_dn):.3f} eV")
print(f"{-high_barrier:.0f} eV barrier, D=1 nm: "
      f"J = {coupling(high_barrier, 1.0)*to_mj:.4e} mJ/m^2")
print(f"{-high_barrier:.0f} eV barrier full/asymptotic, extrapolated: "
      f"{high_limit:.4f}")
print(f"threshold decay power from 20 to 40 nm: {threshold_power:.4f}")
print(f"threshold full/asymptotic at 40 nm: {threshold_ratio:.5f}")
print("finished without a failed check")
```

Printed output:

```
c = hbar^2/2m: 0.038100 eV nm^2
band depths, majority and minority: 6.0, 3.0 eV
metal spacer: band bottom 4.0 eV below Fermi level
insulating spacer: band bottom 1.0 eV above Fermi level
k_up, k_dn: 12.549, 8.874 nm^-1
metal k_F: 10.246 nm^-1; insulator kappa: 5.123 nm^-1
metal: r_up = -0.1010+0.0000j, r_dn = 0.0718+0.0000j
metal: (r_up-r_dn)^2 = 0.02987-0.00000j
insulator: r_up = -0.7143+0.6999j, r_dn = -0.5000+0.8660j
insulator: (r_up-r_dn)^2 = 0.01831+0.07122j
metal asymptotic envelope at D = 1 nm: 0.4848 mJ/m^2
box test, E_F spread (standard deviation): 0.15 eV
metal D=0.80 nm: levels 2.7742e-01, contour 2.7128e-01 mJ/m^2
metal D=1.00 nm: levels -4.3295e-01, contour -4.3102e-01 mJ/m^2
metal D=1.15 nm: levels 3.1944e-01, contour 3.1782e-01 mJ/m^2
insulator D=0.80 nm: levels 1.7666e-04, contour 1.7493e-04 mJ/m^2
insulator D=1.00 nm: levels 1.8463e-05, contour 1.8315e-05 mJ/m^2
closed-loop integral / sum of magnitudes: 4.6e-06
metal D=1 nm: J = -4.6552e-01, asymptotic -4.8356e-01 mJ/m^2
metal D=2 nm: J = 3.8638e-03, asymptotic 1.7469e-02 mJ/m^2
metal D=3 nm: J = 5.3140e-02, asymptotic 5.2607e-02 mJ/m^2
metal D=4 nm: J = -6.9726e-03, asymptotic -8.6435e-03 mJ/m^2
insulator D=1 nm: J = 1.4955e-05, asymptotic 1.0257e-05 mJ/m^2
insulator D=2 nm: J = 1.2286e-10, asymptotic 9.0995e-11 mJ/m^2
insulator D=3 nm: J = 1.7736e-15, asymptotic 1.4352e-15 mJ/m^2
insulator D=4 nm: J = 3.3691e-20, asymptotic 2.8649e-20 mJ/m^2
metal full/asymptotic, extrapolated: 0.99986-0.00006j
insulator full/asymptotic at 20, 40 nm: 1.0342, 1.0170
insulator full/asymptotic, extrapolated: 0.99983
sign changes from 1 to 6 nm: metal 33, insulator 0
insulator sign changes from 0.3 to 1 nm, at D/nm: [0.563]
metal period: measured 0.3061, pi/k_F 0.3066 nm
insulator decay rate of J D^2, 10 to 11 nm: 10.252 nm^-1
2 kappa: 10.246 nm^-1
barrier height where leading sign reverses: 4.243 eV
8 eV barrier, D=1 nm: J = -1.3940e-12 mJ/m^2
8 eV barrier full/asymptotic, extrapolated: 0.9967
threshold decay power from 20 to 40 nm: 6.9995
threshold full/asymptotic at 40 nm: 0.99987
finished without a failed check
```
